Linear depth dependence of the lateral variance of implanted ions

**A case with two depths**

Suppose that ions enter a solid at one point and that half of them stop at depth R − σ, the other half at R + σ. Let y be the sideways displacement of an ion from its point of entry, with zero mean at both depths, and let v₋ and v₊ be the variances of y in the two groups. The lateral variance of all ions together is

⟨y²⟩ = (v₋ + v₊)/2.

This number fixes the sum of the two variances and says nothing about their difference. The difference appears if each y² is weighted with the depth measured from the mean:

⟨(x − R)y²⟩ = ½(−σ)v₋ + ½(+σ)v₊ = σ(v₊ − v₋)/2.

The straight line through the two variances has the slope (v₊ − v₋)/(2σ). By the last equation this equals ⟨(x − R)y²⟩/σ². Its height at the mean depth is (v₋ + v₊)/2 = ⟨y²⟩. Three averages therefore give the line. The same formulas hold for any depth profile with a nonzero width, provided that the lateral variance is linear in depth.

**Assumptions and notation**

Let x be the final depth of an ion. Angle brackets denote averages over one fixed population, here the ions that remain in the solid. Taking some moments over all incident ions and others over the retained ones would invalidate the equations below. Define

R = ⟨x⟩, ξ = x − R, σ² = ⟨ξ²⟩, γ = ⟨ξ³⟩/σ³, β = ⟨ξ⁴⟩/σ⁴.

R is the mean range, σ the depth straggle, γ the skewness and β the kurtosis, which is 3 for a normal law. All moments that are used are assumed finite. The mean of y is zero at every depth, as symmetry requires for normal incidence on an amorphous target. The lateral variance at depth x is then v(x) = ⟨y² | x⟩, the average of y² over ions that stop at that depth.

**Lemma 1.** For any function g(x) for which the averages exist,

⟨g(x)y²⟩ = ⟨g(x)v(x)⟩.

*Proof.* Average first over the ions at one depth. There g(x) is a constant, so the result is g(x)⟨y² | x⟩ = g(x)v(x). Then average over depth. ∎

The shape of the lateral distribution does not enter. It need not be Gaussian, and it may change with depth.

**Theorem.** Let σ > 0 and let v(x) = a + bξ at the depths where ions stop. Then

a = ⟨y²⟩,
b = ⟨ξy²⟩/σ²,

and no other pair of coefficients is compatible with these moments.

*Proof.* Lemma 1 with g = 1 gives

⟨y²⟩ = a + b⟨ξ⟩ = a,

because ⟨ξ⟩ = 0. With g = ξ it gives

⟨ξy²⟩ = a⟨ξ⟩ + b⟨ξ²⟩ = bσ².

Division by σ² is allowed since σ > 0. Each coefficient is fixed by one equation, so the pair is unique. ∎

If σ = 0, all ions stop at one depth. The second equation then reads 0 = 0 and b is undetermined. If σ is small but finite, an error in the mixed moment is divided by σ², and the slope is poorly determined.

**Remark 1: the mean range is needed for a raw moment.** The mixed moment in the theorem is central in depth. With depth measured from the surface, the line is v = A + Bx. Since a + b(x − R) = (a − bR) + bx,

B = b, A = a − bR.

If the raw moment ⟨xy²⟩ is given, then ⟨ξy²⟩ = ⟨xy²⟩ − R⟨y²⟩, and

B = (⟨xy²⟩ − R⟨y²⟩)/σ².

The mean range is thus a fourth necessary datum. The same conclusion follows from Lemma 1 with g = 1 and g = x:

⟨y²⟩ = A + BR,
⟨xy²⟩ = AR + B⟨x²⟩.

The determinant of this system is ⟨x²⟩ − R² = σ², which again vanishes only for zero straggle.

A bounded, skewed depth profile with a non-Gaussian lateral law shows the size of the difference. It has R = 360 nm, σ = 88.626 nm and v = 9000 nm² − (10 nm)x. Quadrature over both coordinates gives ⟨y²⟩ = 5400 nm² and ⟨ξy²⟩ = −78545.5 nm³. Hence

b = −78545.5/88.626² nm = −10.00 nm,
A = 5400 nm² + 10.00 × 360 nm² = 9000 nm².

The raw moment is 1865454.5 nm³. Divided by σ² without the correction, it would give a slope of +237.5 nm, wrong in sign and size. A slope has the unit nm because it is an area per length.

**Lemma 2: admissible slopes.** Let the ions stop between the depths x₁ < R < x₂, with ions arbitrarily close to both ends. The line is a possible variance if and only if

−a/(x₂ − R) ≤ b ≤ a/(R − x₁).

*Proof.* A variance cannot be negative. A straight line is nonnegative on an interval if and only if it is so at both ends. At x₂ the condition is a + b(x₂ − R) ≥ 0, which gives the lower bound. At x₁ it is a − b(R − x₁) ≥ 0, which gives the upper bound. Conversely, if both hold, a lateral Gaussian of variance a + bξ at each depth realizes the line, with a point mass at y = 0 where the variance vanishes. ∎

For the profile above, which extends from 0 to 600 nm, the limits are −5400/240 nm = −22.5 nm and 5400/360 nm = 15 nm. The slope of −10 nm is admissible.

If the depth profile extends without bound on both sides, as a Gaussian does, both limits shrink to zero and b must vanish. A Gaussian depth profile with a sloping linear variance is therefore an approximation. It can serve where few ions lie beyond the depth R − a/b at which the line reaches zero.

**What the formulas give when the law is not linear**

The two moments can be computed for any v(x), and the formulas will return a line. They do not reveal whether v is linear.

**Proposition 1.** Let σ > 0 and ⟨v²⟩ be finite, and define a and b by the formulas of the theorem. Among all lines p + rξ, the line a + bξ minimizes the mean squared deviation

J(p, r) = ⟨(v − p − rξ)²⟩.

*Proof.* Put e = v − a − bξ. Lemma 1 gives ⟨v⟩ = a and ⟨ξv⟩ = bσ², so

⟨e⟩ = a − a − 0 = 0,
⟨ξe⟩ = bσ² − 0 − bσ² = 0.

Write v − p − rξ = e + (a − p) + (b − r)ξ and square. The cross terms with e vanish by these two equations, and the remaining cross term vanishes because ⟨ξ⟩ = 0. Therefore

J(p, r) = ⟨e²⟩ + (a − p)² + σ²(b − r)².

The minimum lies at p = a, r = b and nowhere else. ∎

The averages carry the depth profile as a weight. The line is fitted mainly where many ions stop and may be poor in the tails.

**Proposition 2: a check of linearity.** Let

P = ξ² − γσξ − σ².

If the depths take more than two values, the number

c = (⟨ξ²y²⟩ − aσ² − bγσ³)/[σ⁴(β − 1 − γ²)]

is the coefficient of P in the weighted least-squares parabola for v. It is zero if v is linear.

*Proof.* P is orthogonal to the constant and to ξ:

⟨P⟩ = σ² − 0 − σ² = 0,
⟨ξP⟩ = γσ³ − γσ·σ² − 0 = 0.

For this reason ⟨P²⟩ = ⟨ξ²P⟩, and

⟨ξ²P⟩ = βσ⁴ − γσ·γσ³ − σ²·σ² = σ⁴(β − 1 − γ²).

This is positive unless P = 0 for all ions. In that case ξ is restricted to the two roots of a quadratic equation, as in the opening case, though the two weights may differ: two points cannot test a line. By Lemma 1 the projection of v on P has the numerator

⟨Pv⟩ = ⟨Py²⟩ = ⟨ξ²y²⟩ − γσ⟨ξy²⟩ − σ²⟨y²⟩ = ⟨ξ²y²⟩ − bγσ³ − aσ².

Division by ⟨P²⟩ gives c. If v = a + bξ, then ⟨Pv⟩ = 0 by orthogonality. ∎

The converse fails. A cubic part orthogonal to 1, ξ and P leaves c = 0 although v is curved.

For a parabola v = v₀ + v₁ξ + Cξ², insert ξ² = P + γσξ + σ² to obtain

a = v₀ + Cσ², b = v₁ + Cγσ, c = C.

With a skewed profile, b is therefore not the slope of v at the mean range.

**Boron in amorphous silicon**

The example takes boron at 80 keV and normal incidence. A Monte Carlo calculation followed 10000 ions through successive binary collisions. It used the Ziegler–Biersack–Littmark (ZBL) universal potential and Lindhard–Scharff electronic stopping, without electronic energy straggling. Of the ions, 99.5 % remained in the target. The two lateral directions are equivalent, so y² was averaged over both. The moments are

R = 335.5 nm, σ = 94.75 nm,
⟨y²⟩ = 12977 nm², ⟨ξy²⟩ = −335485 nm³.

The theorem's formulas give

a = 12977 nm², √a = 113.9 nm,
b = −335485/94.75² nm = −37.4 nm.

The statistical standard errors are 137 nm² for a and 1.4 nm for b. Referred to the surface, the line is

v ≈ 25500 nm² − (37.4 nm)x.

A straight-line fit to variances measured directly in 40 depth bins has the slope −37.6 nm, in agreement with the moment formula.

The negative slope describes the overall trend: around and beyond the mean range, ions that stop deeper have spread less sideways on average. It does not imply that the variance falls at every depth; in this model it does not fall over roughly the first 200 nm and appears to rise slightly there. A plausible reason, not tested separately here, is that an ion deflected early spends part of its path on sideways motion and so stops at a smaller depth.

The line reaches zero at R − a/b ≈ 683 nm. The deepest ion of this sample stopped at 570 nm, so the line is positive for every ion in it.

Doubling the free path between collisions, with the number of ions held fixed, changed R by −1.6 nm, σ by +1.3 nm, a by +182 nm² and b by +0.5 nm. The changes in a and b are within the statistical scatter of a difference between two such runs.

**Is the variance linear in this model?**

The check of Proposition 2 gives c = −0.087 ± 0.008, where the error is one standard error. The curvature is many standard errors from zero, so in this model the linear law is an approximation. With γ = −0.636 and β = 3.211, the root-mean-square sizes of the two depth-dependent parts, relative to a, are

|b|σ/a = 37.37 × 94.75/12977 = 27 %,
|c|σ²√(β − 1 − γ²)/a = 0.087 × 94.75² × 1.344/12977 = 8 %.

The line thus captures the larger part of the variation. Directly measured spreads, taken in windows extending a quarter of σ to either side, show where it errs:

- at R − σ, the line gives 128.5 nm and the direct value is 130.4 nm;
- at R, the line gives 113.9 nm and the direct value is 117.1 nm;
- at R + σ, the line gives 97.1 nm and the direct value is 93.2 nm.

The curvature term accounts for most of these differences. At the mean range P = −σ², so it adds 0.087 × 94.75² nm² ≈ 780 nm² to the variance and raises the spread to √(12977 + 780) nm ≈ 117.3 nm. At R + σ, P = −γσ² is positive. The term then lowers the variance by about 500 nm² and the spread to about 94.5 nm.

If the parabola is accepted, the slope of v at the mean range is

v₁ = b − cγσ = −37.4 nm − (−0.087)(−0.636)(94.75 nm) ≈ −42.6 nm.

This is steeper than the fitted line by about 14 % of b. The difference matters if b is to be used as a local slope. The figure holds only within the parabola. Least-squares fits that include cubic and quartic terms give a still steeper local slope, roughly −45 to −50 nm, so −42.6 nm should not be taken as a converged value.

**Remark 2: a drifting lateral mean.** Let the mean of y at depth x be m + sξ, as can happen for a tilted beam, and let the variance about this mean be a + bξ. The average of (y − m)² at one depth is a + bξ + s²ξ². Multiplication by 1 and by ξ, followed by averaging, gives

Var(y) = a + s²σ²,
⟨ξ(y − m)²⟩ = bσ² + s²γσ³.

Hence

a = Var(y) − s²σ², b = ⟨ξ(y − m)²⟩/σ² − s²γσ.

The drift itself follows from s = ⟨ξ(y − m)⟩/σ².

To size the effect of a tilted beam, the computed ion cloud was rotated by 7 degrees, with the retained population held fixed, and the drift was then ignored. In the plane of the tilt this gives a = 12918 nm² and b = −36.1 nm. The slope changes by about 3 %. This is the joint result of rotating the axes and ignoring the drift, and the drift is the smaller part. Since ⟨ξy⟩ = 0 before the rotation, |s| ≈ sin 7° cos 7° × (12977 − 94.75²)/94.75² ≈ 0.05, so for a strictly linear drift the neglected term s²γσ is only about −0.2 nm.

**Remark 3: added displacements.** Let each ion receive an additional depth displacement δ of variance d² and a lateral displacement η of zero mean. Both are independent of x and y, and of each other. With δ′ = δ − ⟨δ⟩, the new mixed moment is

⟨(ξ + δ′)(y + η)²⟩ = ⟨ξy²⟩.

Every other term contains a factor ⟨ξ⟩, ⟨δ′⟩ or ⟨η⟩, all of which are zero. The depth variance becomes σ² + d², and the fitted slope becomes

b′ = bσ²/(σ² + d²).

The lateral variance a grows by ⟨η²⟩. The slope is halved when d = σ. These are statements about the best line, since the new conditional variance need not be linear.

Diffusion with diffusivity D for a time t has d² = ⟨η²⟩ = 2Dt when surface loss is neglected. A rough boron diffusivity near 1000 °C, 1.5 × 10⁻¹⁴ cm²/s, gives 2Dt = 30 nm² in 10 s. Then a = 13007 nm² and b = −37.2 nm, a change in slope of less than 1 %. Implantation damage can enhance the diffusion well beyond this value, and the formula then applies with the larger d² as long as the displacements remain independent of position.

**Comparison with real implants**

The measured mean range of 80 keV boron in silicon is roughly a quarter of a micrometre, so the model's 336 nm is too deep. One possible cause is that uncorrected Lindhard–Scharff stopping is too weak for boron in silicon. Stronger electronic stopping would shorten the range, but the size of the correction needed was not established here. The lengths and the coefficients above therefore belong to the model and should not be used as process data.

In a crystalline wafer some ions travel along open channels. As a trial, 5 % of the ions were given an extra depth with an exponential distribution of mean 60 nm, independent of their other coordinates. The slope became −36.0 nm, a change of about 4 %, while a stayed the same. Real channelled ions need not satisfy this independence, and their effect on the slope may differ in size and sign. Among the effects sized here, the curvature of v is the largest: within the parabola it alters the slope at the mean range by about 14 %, against 4 % or less for the tilt, the anneal and the assumed tail. The main computed values are in the numerical output.

Numbers as computed

```
QUADRATURE MODEL
input: A = 9000.0 nm^2, B = -10.000 nm, depths 0 to 600 nm
mean range 360.000 nm, straggle 88.626 nm, skewness -0.2257
<y^2> = 5400.000 nm^2, central mixed moment = -78545.5 nm^3
recovered a = 5400.000 nm^2, b = -10.000000 nm
recovered surface A = 9000.000 nm^2, B = -10.000000 nm
raw mixed moment 1865454.5 nm^3; misused as central: b = 237.50 nm
admissible slope: -22.500 to 15.000 nm
drift 0.30: uncorrected a = 6106.91 nm^2, b = -11.8000 nm
curved case, C = 0.020: a = 5629.09 nm^2, b = -8.0000 nm, c = 0.020000
curved case: slope of v at mean range = -7.6000 nm
BORON IN AMORPHOUS SILICON
energy 80 keV, ions 10000, retained 0.9950
atom density 49.96 nm^-3, free path 0.2715 nm
nuclear stopping vs universal fit, largest deviation 2.31 %
collision table, largest interpolation error 0.25 %
mean range 335.5 nm, straggle 94.75 nm
depth skewness -0.636, kurtosis 3.211
central mixed moment <(x-R)y^2> = -335485 nm^3
a = 12977 +- 137 nm^2, lateral straggle 113.92 nm
b = -37.37 +- 1.38 nm; slope from depth bins -37.55 nm
surface form: A = 25514 nm^2, B = -37.37 nm
line reaches zero at depth 682.7 nm
deepest ion 570.2 nm; ions where line < 0: 0.000 %
lateral straggle at R - straggle: line 128.52 nm, direct 130.36 nm
lateral straggle at R: line 113.92 nm, direct 117.12 nm
lateral straggle at R + straggle: line 97.14 nm, direct 93.21 nm
free path doubled: range -1.55 nm, straggle +1.34 nm
free path doubled: a +182 nm^2, b +0.47 nm, c -0.014
NEGLECTED EFFECTS
curvature c = -0.087 +- 0.008
rms share of a: linear part 27.3 %, curved 8.1 %
tilt 7 deg, drift ignored: a = 12918 nm^2, b = -36.09 nm
anneal: D = 1.5e-14 cm^2/s, 10 s, 2Dt = 30.0 nm^2
after anneal: a = 13007 nm^2, b = -37.24 nm
channelled tail: 5 % of ions, mean extra depth 60 nm
with tail: a = 12977 nm^2, b = -35.96 nm
```
